# Comparing d-Orbital Splitting for Four Cubic Arrangements of Point Charges: a program that tests the result

```python
# Point-charge crystal field of a d shell (atomic units).
# N charges -Z at R*n_j (equal R). 10Dq = E(z2,x2-y2) - E(xy,yz,zx).
# Claim: 10Dq = (5/6) Z G4 (A-3B), A = sum n_x^4, B = sum n_x^2 n_y^2,
# G_k = <r_<^k / r_>^(k+1)>, levels N Z G0 + 6Dq (twice), N Z G0 - 4Dq (three times),
# Dq/Dq_oct = -4/9 (tetrahedron), -8/9 (cube), -1/2 (cuboctahedron).
# W_k = sum_j P_k(rhat.n_j), K = x^4+y^4+z^4-3/5 on the unit sphere.
# Independent road: the unexpanded Coulomb matrix of Slater 3d (and 2p) orbitals,
# exponent zeta, a = 2 zeta, by quadrature in prolate spheroidal coordinates.
import itertools
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.laguerre import laggauss
from scipy.special import gammainc, gammaincc
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants

CM = physical_constants['hartree-inverse meter relationship'][0] / 100
Q = sp.Rational
x, y, z, t = sp.symbols('x y z t')
r2 = x**2 + y**2 + z**2
triples = list(itertools.product((-1, 0, 1), repeat=3))

def shell(nonzero):
    return [sp.Matrix(v) / sp.sqrt(nonzero) for v in triples
            if sum(c * c for c in v) == nonzero]

geom = {'oct': shell(1),
        'tet': [n for n in shell(3) if n[0] * n[1] * n[2] > 0],
        'cube': shell(3), 'cubo': shell(2)}
target = {'oct': 1, 'tet': Q(-4, 9), 'cube': Q(-8, 9), 'cubo': Q(-1, 2)}

def solid_sum(dirs, k):
    """r^k W_k as a homogeneous polynomial, from the definition."""
    total = 0
    for (m,), c in sp.Poly(sp.legendre(k, t), t).terms():
        for n in dirs:
            total += c * (n[0]*x + n[1]*y + n[2]*z)**m * r2**((k - m) // 2)
    return sp.expand(total)

def cubic_K(v):
    return v[0]**4 + v[1]**4 + v[2]**4 - Q(3, 5)

K_solid = x**4 + y**4 + z**4 - Q(3, 5) * r2**2
W4_oct, W6_oct = solid_sum(geom['oct'], 4), solid_sum(geom['oct'], 6)
moment = {}
print('geometry: N, A, B, A-3B, W4(z), K(n), rank-4 ratio, rank-6 ratio (pure numbers)')
for name, dirs in geom.items():
    A = sum(n[0]**4 for n in dirs)
    B = sum(n[0]**2 * n[1]**2 for n in dirs)
    moment[name] = A - 3 * B
    assert A + 2 * B == Q(len(dirs), 3)
    assert solid_sum(dirs, 1) == 0 and solid_sum(dirs, 2) == 0
    W3, W4, W6 = (solid_sum(dirs, k) for k in (3, 4, 6))
    assert sp.expand(W3 - (20 / sp.sqrt(3) * x*y*z if name == 'tet' else 0)) == 0
    assert sp.expand(W4 - Q(35, 8) * (A - 3 * B) * K_solid) == 0
    assert Q(5, 6) * sum(cubic_K(n) for n in dirs) == A - 3 * B
    on_axis = {x: 0, y: 0, z: 1}
    ratio4 = W4.subs(on_axis) / W4_oct.subs(on_axis)
    ratio6 = W6.subs(on_axis) / W6_oct.subs(on_axis)
    assert ratio4 == target[name] and sp.expand(W4 - ratio4 * W4_oct) == 0
    assert sp.expand(W6 - ratio6 * W6_oct) == 0
    print(f'{name}: {len(dirs)}, {A}, {B}, {A-3*B}, {W4.subs(on_axis)}, '
          f'{cubic_K(dirs[0])}, {ratio4}, {ratio6}')
print('r^3 W3 (tet) =', solid_sum(geom['tet'], 3))
for c2 in (0, Q(1, 3), Q(1, 2), 1):
    print(f'P4 at cos^2 = {c2}:', sp.expand(sp.legendre(4, sp.sqrt(c2))))
zeros = np.degrees(np.arccos(np.sort(leggauss(4)[0])[:1:-1]))
print(f'zeros of P4: {zeros[0]:.2f} deg, {zeros[1]:.2f} deg')
assert sp.integrate(sp.legendre(2, t)**2 * sp.legendre(6, t), (t, -1, 1)) == 0
assert sp.integrate(sp.legendre(3, t)**2 * sp.legendre(6, t), (t, -1, 1)) != 0

def sphere_average(expr):
    total = 0
    for (i, j, k), c in sp.Poly(sp.expand(expr), x, y, z).terms():
        if i % 2 == 0 and j % 2 == 0 and k % 2 == 0:
            total += c * (sp.factorial2(i-1) * sp.factorial2(j-1) * sp.factorial2(k-1)
                          / sp.factorial2(i+j+k+1))
    return total

ct, wc = leggauss(10)
ph = 2 * np.pi * np.arange(20) / 20
sx = np.sqrt(1 - ct**2)[:, None] * np.cos(ph)
sy = np.sqrt(1 - ct**2)[:, None] * np.sin(ph)
for i, j, k in itertools.product(range(9), repeat=3):
    if 0 < i + j + k <= 8 and (i + j + k) % 2 == 0:
        num = np.sum(wc[:, None] * sx**i * sy**j * ct[:, None]**k) / 40
        assert abs(num - float(sphere_average(x**i * y**j * z**k))) < 1e-13

d_sym = [sp.sqrt(5)/2 * (2*z**2 - x**2 - y**2), sp.sqrt(15)/2 * (x**2 - y**2),
         sp.sqrt(15)*x*y, sp.sqrt(15)*y*z, sp.sqrt(15)*z*x]
K_mat = sp.Matrix(5, 5, lambda i, j: sphere_average(d_sym[i]*d_sym[j]*cubic_K((x, y, z))))
assert K_mat == sp.diag(Q(4, 35), Q(4, 35), Q(-8, 105), Q(-8, 105), Q(-8, 105))
print(f'<K>_e = {K_mat[0, 0]}, <K>_t2 = {K_mat[2, 2]}, difference = {K_mat[0, 0]-K_mat[2, 2]}')

def orbital_matrix(dirs, R, zeta, overlap=False):
    """Sum over ligands of <i|1/|r-Rn||j>; order z2,x2-y2,xy,yz,zx,px,py,pz."""
    tl, wl = laggauss(12)
    eta1, we = leggauss(40)
    xi, eta, phi = np.meshgrid(1 + tl / (zeta*R), eta1, 2*np.pi*np.arange(12)/12, indexing='ij')
    w = ((wl / (zeta*R))[:, None, None] * (we*np.exp(-zeta*R*(1+eta1)))[None, :, None]
         * (2*np.pi/12))
    w = w * ((R/2)**3 * (xi**2 - eta**2) if overlap else (R/2)**2 * (xi + eta))
    rho, along = R/2 * np.sqrt((xi**2 - 1) * (1 - eta**2)), R/2 * (1 + xi*eta)
    a = 2 * zeta
    nd, npp = np.sqrt(a**7 / 720 / (4*np.pi)), np.sqrt(3 * a**5 / 24 / (4*np.pi))
    M = np.zeros((8, 8))
    for n in dirs:
        e1 = np.cross(n, np.eye(3)[np.argmin(abs(n))])
        e1 /= np.linalg.norm(e1)
        e2 = np.cross(n, e1)
        X, Y, Zc = (along*n[c] + rho*(np.cos(phi)*e1[c] + np.sin(phi)*e2[c]) for c in range(3))
        s = np.sqrt(15)
        F = np.array([nd*np.sqrt(5)/2*(2*Zc**2 - X**2 - Y**2), nd*s/2*(X**2 - Y**2),
                      nd*s*X*Y, nd*s*Y*Zc, nd*s*Zc*X, npp*X, npp*Y, npp*Zc]).reshape(8, -1)
        M += (F * w.ravel()) @ F.T
    return M

def radial(R, zeta):
    a = 2 * zeta
    r4 = 5040 / a**4
    inner = r4 * gammainc(11, a*R) / R**5
    outer = R**4 * a**5 * (1 + a*R) * np.exp(-a*R) / 720
    G0 = gammainc(7, a*R) / R + a / 6 * gammaincc(6, a*R)
    return r4, inner, outer, G0

def splitting(M):
    return (M[0, 0] + M[1, 1]) / 2 - (M[2, 2] + M[3, 3] + M[4, 4]) / 3

num_geom = {k: np.array([[float(c) for c in n] for n in v]) for k, v in geom.items()}
Z, R, zeta = 2.0, 4.0, 2.0
a = 2 * zeta
assert np.allclose(orbital_matrix(num_geom['tet'][:1], R, zeta, True), np.eye(8), atol=1e-11)
r4, inner, outer, G0 = radial(R, zeta)
G4 = inner + outer
assert abs(quad(lambda r: a**7 * r**10 * np.exp(-a*r) / 720, 0, 40)[0] - r4) < 1e-7
print(f'Z = {Z:g}, R = {R:g} bohr, zeta = {zeta:g} 1/bohr, aR = {a*R:g}')
print(f'1 hartree = {CM:.2f} cm^-1')
print(f'<r^4> = {r4:.4f} bohr^4, <r^4>/R^5 = {r4/R**5:.6f} 1/bohr')
print(f'P(11,aR) = {gammainc(11, a*R):.6f}, P(7,aR) = {gammainc(7, a*R):.6f}, '
      f'1-P(6,aR) = {gammaincc(6, a*R):.6f}')
print(f'G4 inner = {inner:.6f}, outer = {outer:.6f}, G4 = {G4:.6f} 1/bohr')
print(f'G4/(<r^4>/R^5) = {G4/(r4/R**5):.4f}, G0 = {G0:.6f} 1/bohr')
rotation = Rotation.from_euler('zyz', [0.3, 1.1, 2.0]).as_matrix()
mats = {k: Z * orbital_matrix(v, R, zeta) for k, v in num_geom.items()}
for name, dirs in num_geom.items():
    Dq = Z * G4 * float(moment[name]) / 12
    shift = len(dirs) * Z * G0
    levels = shift + Dq * np.array([6, 6, -4, -4, -4.0])
    M = mats[name]
    assert np.allclose(M[:5, :5], np.diag(levels), rtol=0, atol=1e-11)
    turned = Z * orbital_matrix(dirs @ rotation.T, R, zeta)[:5, :5]
    assert abs(turned - np.diag(np.diag(turned))).max() > 1e-3
    assert np.allclose(np.linalg.eigvalsh(turned), np.sort(levels), rtol=0, atol=1e-11)
    ratio = splitting(M) / splitting(mats['oct'])
    assert abs(ratio - float(target[name])) < 1e-9
    print(f'{name}: shift = {shift:.6f}, E_e = {M[0, 0]:.6f}, E_t2 = {M[2, 2]:.6f} hartree')
    print(f'{name}: 10Dq formula = {10*Dq:.6f}, quadrature = {splitting(M):.6f} hartree'
          f' = {splitting(M)*CM:.0f} cm^-1, ratio = {ratio:.6f}')
approx = 5 / 3 * Z * r4 / R**5
print(f'oct, r<R estimate: 10Dq = {approx:.6f} hartree = {approx*CM:.0f} cm^-1')

inverse_tet = Z * orbital_matrix(-num_geom['tet'], R, zeta)
assert np.allclose(inverse_tet[:5, :5], mats['tet'][:5, :5], rtol=0, atol=1e-11)
assert np.allclose(inverse_tet[:5, 5:], -mats['tet'][:5, 5:], rtol=0, atol=1e-11)
for name in ('oct', 'cube', 'cubo'):
    assert abs(mats[name][:5, 5:]).max() < 1e-11
pd_density = lambda r: np.sqrt(a**7 / 720 * a**5 / 24) * r**5 * np.exp(-a*r)
G3 = (quad(lambda r: pd_density(r) * r**3 / R**4, 0, R, epsabs=1e-13)[0]
      + quad(lambda r: pd_density(r) * R**3 / r**4, R, 40, epsabs=1e-13)[0])
pd_formula = Z * G3 * 20 / np.sqrt(3) * np.sqrt(45) / 105
assert abs(mats['tet'][2, 7] - pd_formula) < 1e-10
print(f'tet: G3(p,d) = {G3:.6f} 1/bohr, <pz|V|dxy> = {mats["tet"][2, 7]:.6f} hartree')

R_far = 10.0
far = splitting(Z * orbital_matrix(num_geom['oct'], R_far, zeta))
assert abs(far / (5 / 3 * Z * r4 / R_far**5) - 1) < 1e-6
print(f'oct at R = {R_far:g} bohr: quadrature/(r<R estimate) = {far/(5/3*Z*r4/R_far**5):.7f}')

R_short = 3.6
_, inner_s, outer_s, _ = radial(R_short, zeta)
short = splitting(Z * orbital_matrix(num_geom['tet'], R_short, zeta))
ratio_short = short / splitting(mats['oct'])
assert abs(ratio_short + 4 / 9 * (inner_s + outer_s) / G4) < 1e-9
print(f'tet at R = {R_short:g} bohr: G4 = {inner_s+outer_s:.6f} 1/bohr, '
      f'10Dq = {short:.6f} hartree = {short*CM:.0f} cm^-1')
print(f'its ratio to oct at {R:g} bohr = {ratio_short:.4f}, '
      f'R^-5 estimate = {-4/9*(R/R_short)**5:.4f}')
print('success')
```

Output:

```
geometry: N, A, B, A-3B, W4(z), K(n), rank-4 ratio, rank-6 ratio (pure numbers)
oct: 6, 2, 0, 2, 7/2, 2/5, 1, 1
tet: 4, 4/9, 4/9, -8/9, -14/9, -4/15, -4/9, 32/27
cube: 8, 8/9, 8/9, -16/9, -28/9, -4/15, -8/9, 64/27
cubo: 12, 2, 1, -1, -7/4, -1/10, -1/2, -13/4
r^3 W3 (tet) = 20*sqrt(3)*x*y*z/3
P4 at cos^2 = 0: 3/8
P4 at cos^2 = 1/3: -7/18
P4 at cos^2 = 1/2: -13/32
P4 at cos^2 = 1: 1
zeros of P4: 30.56 deg, 70.12 deg
<K>_e = 4/35, <K>_t2 = -8/105, difference = 4/21
Z = 2, R = 4 bohr, zeta = 2 1/bohr, aR = 16
1 hartree = 219474.63 cm^-1
<r^4> = 19.6875 bohr^4, <r^4>/R^5 = 0.019226 1/bohr
P(11,aR) = 0.922604, P(7,aR) = 0.995994, 1-P(6,aR) = 0.001384
G4 inner = 0.017738, outer = 0.000697, G4 = 0.018435 1/bohr
G4/(<r^4>/R^5) = 0.9588, G0 = 0.249921 1/bohr
oct: shift = 2.999052, E_e = 3.035921, E_t2 = 2.974473 hartree
oct: 10Dq formula = 0.061449, quadrature = 0.061449 hartree = 13486 cm^-1, ratio = 1.000000
tet: shift = 1.999368, E_e = 1.982982, E_t2 = 2.010292 hartree
tet: 10Dq formula = -0.027311, quadrature = -0.027311 hartree = -5994 cm^-1, ratio = -0.444444
cube: shift = 3.998736, E_e = 3.965964, E_t2 = 4.020585 hartree
cube: 10Dq formula = -0.054621, quadrature = -0.054621 hartree = -11988 cm^-1, ratio = -0.888889
cubo: shift = 5.998104, E_e = 5.979670, E_t2 = 6.010394 hartree
cubo: 10Dq formula = -0.030724, quadrature = -0.030724 hartree = -6743 cm^-1, ratio = -0.500000
oct, r<R estimate: 10Dq = 0.064087 hartree = 14065 cm^-1
tet: G3(p,d) = 0.018548 1/bohr, <pz|V|dxy> = 0.027366 hartree
oct at R = 10 bohr: quadrature/(r<R estimate) = 1.0000000
tet at R = 3.6 bohr: G4 = 0.029705 1/bohr, 10Dq = -0.044007 hartree = -9658 cm^-1
its ratio to oct at 4 bohr = -0.7162, R^-5 estimate = -0.7527
success
```
